# Singlet to T0 conversion of a radical pair by a g-factor difference: a program that tests the result

```python
# Result under test: a radical pair born as a singlet S in a static field B,
# with H = muB*B*(g1*S1z + g2*S2z), has P_T0(t) = sin^2(dw*t/2), where
# dw = |g1-g2|*muB*B/hbar, and is first pure T0 at t = h/(2*|g1-g2|*muB*B).
# S = (ud-du)/sqrt2, T0 = (ud+du)/sqrt2 (u, d: spin up, down along the field).
# Spin operators are dimensionless; Hamiltonians are stored as H/hbar in rad/s.
# The program also sizes exchange, dipolar and hyperfine coupling,
# g anisotropy, dephasing and diffusion, all neglected in that result.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

h, hbar, kB_unused = const.h, const.hbar, None
muB = const.physical_constants['Bohr magneton'][0]
mu0 = const.physical_constants['vacuum mag. permeability'][0] \
    if 'vacuum mag. permeability' in const.physical_constants else const.mu_0
gamma_p = const.physical_constants['proton gyromag. ratio'][0]
eV = const.e
MHz = 2*np.pi*1e6                       # rad/s per MHz
ns = 1e-9

spin = [np.array([[0, 1], [1, 0]], complex)/2,
        np.array([[0, -1j], [1j, 0]], complex)/2,
        np.array([[1, 0], [0, -1]], complex)/2]
one = np.eye(2)
S1 = [np.kron(s, one) for s in spin]
S2 = [np.kron(one, s) for s in spin]
S1S2 = sum(a @ b for a, b in zip(S1, S2))
singlet = np.array([0, 1, -1, 0], complex)/np.sqrt(2)
triplet0 = np.array([0, 1, 1, 0], complex)/np.sqrt(2)


def zeeman(g1, g2, B, axis=(0, 0, 1)):
    return muB*B/hbar*sum(n*(g1*a + g2*b) for n, a, b in zip(axis, S1, S2))


def evolve(H, psi, t):
    w, v = np.linalg.eigh(H)
    return v @ (np.exp(-1j*w*t)*(v.conj().T @ psi))


def pop_T0(H, t):
    return abs(np.vdot(triplet0, evolve(H, singlet, t)))**2


def first_pure_T0(g1, g2, B, window):
    """First zero of the propagated singlet amplitude, found by a scan."""
    H = zeeman(g1, g2, B)

    def amp(x):
        return np.vdot(singlet, evolve(H, singlet, x*window)).real
    grid = np.linspace(0, 1, 401)
    vals = np.array([amp(x) for x in grid])
    k = np.where(vals[:-1]*vals[1:] < 0)[0][0]
    return window*brentq(amp, grid[k], grid[k+1], xtol=1e-13)


def formula_time(dg, B):
    return h/(2*abs(dg)*muB*B)


# ---- main result ----
g1, g2, B = 2.0040, 2.0030, 1.0
dg = g1 - g2
H0 = zeeman(g1, g2, B)
dw = dg*muB*B/hbar
t_star = first_pure_T0(g1, g2, B, 100*ns)
assert abs(t_star/formula_time(dg, B) - 1) < 1e-8
assert 35.5*ns < t_star < 36.5*ns
t_other = first_pure_T0(2.0020, 2.0045, 0.35, 100*ns)
assert abs(t_other/formula_time(0.0025, 0.35) - 1) < 1e-8
B_earth = 50e-6
t_earth = first_pure_T0(g1, g2, B_earth, 1e-3)
assert abs(t_earth/formula_time(dg, B_earth) - 1) < 1e-8

assert np.allclose(H0 @ singlet/dw, triplet0/2, atol=1e-9)
assert np.allclose(H0 @ triplet0/dw, singlet/2, atol=1e-9)
times = np.linspace(0, 2*t_star, 41)
for t in times:
    expected = np.cos(dw*t/2)*singlet - 1j*np.sin(dw*t/2)*triplet0
    assert np.allclose(evolve(H0, singlet, t), expected, atol=1e-7)
assert pop_T0(zeeman(g1, g1, B), t_star) < 1e-12   # equal g: no mixing

# Tilted field: the final state is a triplet with zero spin along the field.
axis = np.array([0.48, 0.60, 0.64])
axis = axis/np.linalg.norm(axis)
psi = evolve(zeeman(g1, g2, B, axis), singlet, t_star)
S_along = sum(n*(a + b) for n, a, b in zip(axis, S1, S2))
assert np.linalg.norm(S_along @ psi) < 1e-6
assert abs(np.vdot(psi, S1S2 @ psi).real - 0.25) < 1e-6

# Two spins started along x point in opposite directions at t_star.
both_x = evolve(H0, np.ones(4, complex)/2, t_star)
vec1 = np.array([np.vdot(both_x, a @ both_x).real for a in S1])
vec2 = np.array([np.vdot(both_x, b @ both_x).real for b in S2])
assert np.allclose(vec1, -vec2, atol=1e-6) and np.linalg.norm(vec1) > 0.499


# ---- exchange and dipolar coupling: energy gap between T0 and S ----
def detuned(t, gap):
    Om = np.hypot(dw, gap)
    return (dw/Om)**2*np.sin(Om*t/2)**2


def ceiling(gap):
    return dw**2/(dw**2 + gap**2)


for t in times:
    assert abs(pop_T0(H0 + 10*MHz*S1S2, t) - detuned(t, 10*MHz)) < 1e-7
J_contact, decay, r_contact = 0.1*eV/hbar, 14e9, 0.6e-9


def exchange(r):
    return J_contact*np.exp(-decay*(r - r_contact))


J_near, J_far = exchange(1.2e-9), exchange(2.0e-9)
gap_99 = brentq(lambda x: ceiling(x*dw) - 0.99, 0, 1)*dw
r_dip = 2.0e-9
d = mu0*g1*g2*muB**2/(4*np.pi*r_dip**3)/hbar
for theta in (0.0, 0.8, np.pi/2):
    n = (np.sin(theta), 0, np.cos(theta))
    A = sum(c*a for c, a in zip(n, S1))
    C = sum(c*b for c, b in zip(n, S2))
    H = H0 + d*(S1S2 - 3*A @ C)         # full dipolar coupling
    gap = d*(3*np.cos(theta)**2 - 1)/2
    for t in times:                     # neglected terms are of order d/(g muB B)
        assert abs(pop_T0(H, t) - detuned(t, gap)) < 1e-3


# ---- one proton on radical 1, both nuclear states equally likely ----
def proton_full(a, t):
    H = np.kron(H0, one) - gamma_p*B*np.kron(np.eye(4), spin[2])
    H = H + a*sum(np.kron(e, s) for e, s in zip(S1, spin))
    total = 0
    for nucleus in np.eye(2):
        out = evolve(H, np.kron(singlet, nucleus), t).reshape(4, 2)
        total += np.linalg.norm(triplet0.conj() @ out)**2/2
    return total


def proton_formula(a, t):
    return (1 - np.cos(dw*t)*np.cos(a*t/2))/2


a_big, a_small = [g1*muB*x/hbar for x in (1e-3, 1e-4)]
for a in (a_big, a_small):
    for t in times:                     # second-order shift a^2/(g muB B) left out
        assert abs(proton_full(a, t) - proton_formula(a, t)) < 5e-3

# ---- g anisotropy of radical 1 in a rigid film, random orientation ----
g_spread = 0.004
g_par, g_perp = g1 + 2*g_spread/3, g1 - g_spread/3


def film_full(c):
    s = np.sqrt(1 - c*c)
    g_zz = g_par*c*c + g_perp*s*s
    g_zx = (g_par - g_perp)*s*c
    H = muB*B/hbar*(g_zx*S1[0] + g_zz*S1[2] + g2*S2[2])
    return pop_T0(H, t_star)


def film_formula(c):
    g_eff = np.sqrt((g_par*c)**2 + g_perp**2*(1 - c*c))
    return np.sin((g_eff - g2)*muB*B*t_star/(2*hbar))**2


nodes, weights = np.polynomial.legendre.leggauss(40)
film_mean = sum(w*film_full((x + 1)/2) for x, w in zip(nodes, weights))/2
assert abs(film_mean - quad(film_formula, 0, 1)[0]) < 1e-4

# ---- pure dephasing of each spin, master equation for the density matrix ----
T2 = 1e-6
I4 = np.eye(4)
gen = -1j*(np.kron(H0, I4) - np.kron(I4, H0.T))
for Sz in (S1[2], S2[2]):
    gen = gen + 2/T2*(np.kron(Sz, Sz.T) - np.eye(16)/4)
rho0 = np.outer(singlet, singlet.conj()).reshape(16)
for t in (0.3*t_star, t_star):
    rho = (expm(gen*t) @ rho0).reshape(4, 4)
    P_deph = np.vdot(triplet0, rho @ triplet0).real
    assert abs(P_deph - (1 - np.exp(-2*t/T2)*np.cos(dw*t))/2) < 1e-6


# ---- diffusion: rms change of the separation vector within t_star ----
def rms_shift(D):
    return np.sqrt(6*D*t_star)


D_liquid, D_film = 2e-9, 1e-16          # relative diffusion constants, m^2/s
width = np.sqrt(4*D_liquid*t_star)      # mean square from the Gaussian propagator
mean_sq = width**2*quad(lambda u: 4*np.pi*u**4*np.exp(-u*u)/np.pi**1.5, 0, 12)[0]
assert abs(np.sqrt(mean_sq)/rms_shift(D_liquid) - 1) < 1e-8

# ---- printed numbers ----
print(f"g1, g2 (chosen): {g1:.4f}, {g2:.4f}; difference {dg:.4f}")
print(f"field B (chosen): {B:.1f} T")
print(f"Planck constant h: {h:.6e} J s")
print(f"Bohr magneton muB: {muB:.6e} J/T")
print(f"splitting dg*muB*B: {dg*muB*B:.4e} J = {dg*muB*B/eV*1e9:.2f} neV")
print(f"angular beat frequency dw: {dw:.4e} rad/s")
print(f"beat frequency dw/(2 pi): {dw/MHz:.3f} MHz")
print(f"first pure T0, from propagation: {t_star/ns:.3f} ns")
print(f"first pure T0, from formula: {formula_time(dg, B)/ns:.3f} ns")
print(f"back to pure singlet: {2*t_star/ns:.2f} ns")
for f in (0.25, 0.5, 0.75, 1.0, 2.0):
    print(f"P_T0 at {f*t_star/ns:.2f} ns: {pop_T0(H0, f*t_star):.4f}")
print(f"turns of spin 1 by the first full conversion: {g1*muB*B*t_star/h:.2f}")
print(f"turns of spin 2 by the first full conversion: {g2*muB*B*t_star/h:.2f}")
print(f"check case dg=-0.0025, B=0.35 T: {t_other/ns:.2f} ns")
print(f"main pair at {B_earth*1e6:.0f} uT: {t_earth*1e3:.3f} ms")
print("-- neglected effects, rough inputs --")
for name, a in (("1 mT", a_big), ("0.1 mT", a_small)):
    print(f"proton coupling {name}: a/h = {a/MHz:.2f} MHz")
    print(f"  P_T0 at first-T0 time, full H: {proton_full(a, t_star):.4f}")
print(f"dipolar d/h at {r_dip*1e9:.1f} nm: {d/MHz:.2f} MHz")
print(f"  largest P_T0, pair axis along B: {ceiling(d):.3f}")
print(f"  largest P_T0, pair axis across B: {ceiling(d/2):.3f}")
print(f"exchange at contact ({r_contact*1e9:.1f} nm): {J_contact*hbar/eV:.1f} eV")
print(f"exchange decay constant: {decay*1e-9:.0f} per nm")
print(f"exchange J/h at 1.2 nm: {J_near/MHz:.0f} MHz")
print(f"  largest P_T0: {ceiling(J_near):.2e}")
print(f"exchange J/h at 2.0 nm: {J_far/MHz:.3f} MHz")
print(f"  largest P_T0: {ceiling(J_far):.5f}")
print(f"T0-S gap/h that caps P_T0 at 0.99: {gap_99/MHz:.2f} MHz")
print(f"g spread (parallel - perpendicular): {g_spread:.3f}")
print(f"  orientation-averaged P_T0 at first-T0 time: {film_mean:.3f}")
print(f"dephasing time T2 of each spin: {T2*1e6:.1f} us")
print(f"  P_T0 at first-T0 time: {P_deph:.4f}")
for name, D in (("liquid", D_liquid), ("film", D_film)):
    print(f"{name}: D = {D*1e4:.0e} cm2/s, rms shift {rms_shift(D)*1e9:.4f} nm")
print("done: every assertion held")
```

It prints:

```
g1, g2 (chosen): 2.0040, 2.0030; difference 0.0010
field B (chosen): 1.0 T
Planck constant h: 6.626070e-34 J s
Bohr magneton muB: 9.274010e-24 J/T
splitting dg*muB*B: 9.2740e-27 J = 57.88 neV
angular beat frequency dw: 8.7941e+07 rad/s
beat frequency dw/(2 pi): 13.996 MHz
first pure T0, from propagation: 35.724 ns
first pure T0, from formula: 35.724 ns
back to pure singlet: 71.45 ns
P_T0 at 8.93 ns: 0.1464
P_T0 at 17.86 ns: 0.5000
P_T0 at 26.79 ns: 0.8536
P_T0 at 35.72 ns: 1.0000
P_T0 at 71.45 ns: 0.0000
turns of spin 1 by the first full conversion: 1002.00
turns of spin 2 by the first full conversion: 1001.50
check case dg=-0.0025, B=0.35 T: 40.83 ns
main pair at 50 uT: 0.714 ms
-- neglected effects, rough inputs --
proton coupling 1 mT: a/h = 28.05 MHz
  P_T0 at first-T0 time, full H: 0.0000
proton coupling 0.1 mT: a/h = 2.80 MHz
  P_T0 at first-T0 time, full H: 0.9754
dipolar d/h at 2.0 nm: 6.51 MHz
  largest P_T0, pair axis along B: 0.822
  largest P_T0, pair axis across B: 0.949
exchange at contact (0.6 nm): 0.1 eV
exchange decay constant: 14 per nm
exchange J/h at 1.2 nm: 5437 MHz
  largest P_T0: 6.63e-06
exchange J/h at 2.0 nm: 0.074 MHz
  largest P_T0: 0.99997
T0-S gap/h that caps P_T0 at 0.99: 1.41 MHz
g spread (parallel - perpendicular): 0.004
  orientation-averaged P_T0 at first-T0 time: 0.397
dephasing time T2 of each spin: 1.0 us
  P_T0 at first-T0 time: 0.9655
liquid: D = 2e-05 cm2/s, rms shift 20.7047 nm
film: D = 1e-12 cm2/s, rms shift 0.0046 nm
done: every assertion held
```
